# The small-Schmidt-number limit of mass transfer to a rotating disc

When the growth rate in a rotating-disc reactor is to be estimated, one must decide whether the precursor's diffusivity is needed or whether the flow alone fixes the supply. The theorem below settles this. The flow alone suffices when the Schmidt number is small, the gas is deep and the disc is much wider than the concentration layer. In deep gas at any other Schmidt number, the same expression gives an upper bound on the supply, which can lie several times above the actual rate.

## Assumptions and statement

An infinite flat disc at $z=0$ turns about the $z$ axis with angular speed $\omega$. Gas of constant density $\rho$ and kinematic viscosity $\nu$ fills $z>0$ and has no radial or azimuthal motion far away. The flow is steady, laminar and axisymmetric. A dilute species of constant diffusivity $D$ has concentration $c_\infty$ far away and zero at the disc, which absorbs every molecule that arrives. There are no gas-phase reactions, and deposition is too weak to give the gas a normal velocity at the disc.

The mass-transfer coefficient $k$ is the flux to the disc divided by $c_\infty$, and $\mathrm{Sc}=\nu/D$. The equations are classical and hold in any consistent units, atomic units included. With

$$\zeta=z\sqrt{\omega/\nu},\qquad u=r\omega F(\zeta),\quad v=r\omega G(\zeta),\quad w=\sqrt{\nu\omega}\,H(\zeta)$$

for the radial, azimuthal and axial velocities, the flow considered is the one that moves outward at every height, $F>0$ for $\zeta>0$, and whose $F$ and $G$ decay exponentially. Define

$$A=-H(\infty),\qquad B=\int_0^\infty (H+A)\,d\zeta,\qquad M=\int_0^\infty \zeta(H+A)\,d\zeta .$$

**Theorem.** Let $\kappa=k/\sqrt{\nu\omega}$. For every $\mathrm{Sc}>0$,

$$A\,e^{-B\,\mathrm{Sc}}<\kappa<A, \tag{1}$$

so that $k\to A\sqrt{\nu\omega}$ as $\mathrm{Sc}\to0$, with $A=0.884$. For small $\mathrm{Sc}$,

$$\frac{\kappa}{A}=1-B\,\mathrm{Sc}+\Big(AM+\frac{B^2}{2}\Big)\mathrm{Sc}^2+O(\mathrm{Sc}^3). \tag{2}$$

The diffusivity thus drops out at leading order only. It returns in the first correction.

## Lemma 1: the flow

**Lemma 1.** The profiles obey

$$F''=F^2-G^2+HF',\qquad G''=2FG+HG',\qquad H'=-2F, \tag{3}$$

with $F(0)=H(0)=0$, $G(0)=1$ and $F,G\to0$ at infinity.

*Proof.* Each $z$ derivative brings a factor $\sqrt{\omega/\nu}$. Continuity, $r^{-1}\partial_r(ru)+\partial_z w=0$, becomes $2\omega F+\omega H'=0$, which is the third equation.

The axial momentum equation contains no $r$ except through the pressure, so $\partial_z p$ depends on $z$ alone and $\partial_r p$ on $r$ alone. Far from the disc $u$ and $v$ vanish, and the radial equation there requires $\partial_r p=0$. This then holds at every height. The radial equation is

$$u\,\partial_r u+w\,\partial_z u-\frac{v^2}{r}=\nu\Big(\partial_r^2u+\frac{\partial_r u}{r}-\frac{u}{r^2}+\partial_z^2u\Big).$$

Since $u$ is proportional to $r$, the first three viscous terms cancel. The rest is $r\omega^2(F^2+HF'-G^2)=r\omega^2F''$. In the azimuthal equation $u\,\partial_r v$ and $uv/r$ each give $r\omega^2FG$, $w\,\partial_z v$ gives $r\omega^2HG'$, and viscosity gives $r\omega^2G''$. The conditions at the disc express no slip and no penetration. $\square$

Since $H'=-2F<0$, $H$ falls from zero to $-A$, so $-A<H<0$ for $\zeta>0$. The disc throws gas outward and draws replacement gas towards itself. The far inflow speed $A\sqrt{\nu\omega}$ is a result of the flow problem, not a condition imposed on it.

## Lemma 2: the far inflow

**Lemma 2.** $A=0.88447$.

*Derivation.* Far away $H\approx-A$, and the linear part of (3) has solutions decaying as $e^{-A\zeta}$. Nonlinear terms generate its powers, so write

$$F=\sum_{n\ge1}f_ne^{-nA\zeta},\quad G=\sum_{n\ge1}g_ne^{-nA\zeta},\quad H=-A+\sum_{n\ge1}h_ne^{-nA\zeta}.$$

The equation $H'=-2F$ gives $-nAh_n=-2f_n$, or $h_n=2f_n/(nA)$. Move the constant part of $H$ to the left of the other two equations, for example $F''+AF'=F^2-G^2+(H+A)F'$. The left side has coefficient $(n^2A^2-nA^2)f_n$. Equating powers gives

$$n(n-1)A^2f_n=\sum_{i+j=n}\big(f_if_j-g_ig_j-jA\,h_if_j\big),$$
$$n(n-1)A^2g_n=\sum_{i+j=n}\big(2f_ig_j-jA\,h_ig_j\big).$$

For $n=1$ both sides vanish, so $f_1$ and $g_1$ are free. The three unknowns $A,f_1,g_1$ are fixed by the three disc conditions $\sum f_n=0$, $\sum g_n=1$ and $\sum h_n=A$. Solving these numerically with 80 terms gives $A=0.88447$. A collocation solution of (3), with the outer conditions placed at $\zeta=20$, gives the same five digits. Quadrature over that solution gives $B=1.611$ and $M=2.217$.

The value of $A$ is therefore a numerical result, whereas (1) and (2) are proved for the flow assumed. $\square$

## Lemma 3: transport to the disc

**Lemma 3.** With $P(\zeta)=\int_0^\zeta H\,d\zeta'$,

$$\kappa=\frac{1}{\mathrm{Sc}\,I},\qquad I=\int_0^\infty e^{\mathrm{Sc}\,P(\zeta)}\,d\zeta. \tag{4}$$

*Proof.* The concentrations prescribed at the disc and far away do not depend on $r$, and neither does $w$. A concentration $c(z)$ is therefore consistent with the whole problem: the radial term $u\,\partial_rc$ vanishes although $u$ does not. There remains $w\,dc/dz=D\,d^2c/dz^2$. Put $\phi=c/c_\infty$. The left side carries the factor $\sqrt{\nu\omega}\sqrt{\omega/\nu}=\omega$ and the right side $D\omega/\nu=\omega/\mathrm{Sc}$, so

$$\phi''=\mathrm{Sc}\,H\phi',\qquad \phi(0)=0,\quad\phi(\infty)=1. \tag{5}$$

One integration gives $\phi'=\phi'(0)e^{\mathrm{Sc}P}$. A second, from the disc to infinity, gives $1=\phi'(0)I$. The flux towards the disc is $D\,dc/dz$ at $z=0$, which is positive because $c$ rises away from the disc. Hence

$$k=D\sqrt{\omega/\nu}\;\phi'(0),\qquad \kappa=\frac{D}{\nu}\phi'(0)=\frac{\phi'(0)}{\mathrm{Sc}},$$

which is (4). $\square$

## Proof of the theorem

Split off the uniform inflow by writing $P=-A\zeta+b(\zeta)$, where $b(\zeta)=\int_0^\zeta(H+A)\,d\zeta'$. Because $H+A>0$, $b$ rises from $0$ towards $B$, which is finite because $H+A$ decays exponentially. For $\zeta>0$, therefore,

$$e^{-A\,\mathrm{Sc}\,\zeta}<e^{\mathrm{Sc}P}<e^{B\,\mathrm{Sc}}e^{-A\,\mathrm{Sc}\,\zeta}.$$

Integration gives $1/(A\,\mathrm{Sc})<I<e^{B\,\mathrm{Sc}}/(A\,\mathrm{Sc})$. Inserting this in (4) reverses the inequalities and yields (1). Both sides of (1) tend to $A$, which proves the limit.

For the expansion, form

$$A\,\mathrm{Sc}\,I=\int_0^\infty A\,\mathrm{Sc}\,e^{-A\,\mathrm{Sc}\,\zeta}\,e^{\mathrm{Sc}\,b}\,d\zeta$$

and integrate by parts. The boundary term is $1$, and since $b'=H+A$,

$$A\,\mathrm{Sc}\,I=1+\mathrm{Sc}\int_0^\infty(H+A)\,e^{\mathrm{Sc}P}\,d\zeta.$$

The factor $H+A$ confines the integrand to the flow layer, where the exponential may be expanded:

$$A\,\mathrm{Sc}\,I=1+B\,\mathrm{Sc}+\mathrm{Sc}^2\int_0^\infty(H+A)P\,d\zeta+O(\mathrm{Sc}^3).$$

With $P=-A\zeta+b$, the last integral is $-AM+\int_0^\infty b'b\,d\zeta=-AM+B^2/2$. By (4), $\kappa/A$ is the reciprocal of this series. The reciprocal of $1+a_1\mathrm{Sc}+a_2\mathrm{Sc}^2$ is $1-a_1\mathrm{Sc}+(a_1^2-a_2)\mathrm{Sc}^2$ to this order. Here $a_1^2-a_2=B^2+AM-B^2/2$, which gives (2). $\square$

Numerically, $\kappa/A=1-1.61\,\mathrm{Sc}+3.26\,\mathrm{Sc}^2+\dots$. At $\mathrm{Sc}=1$ the second-order term exceeds the first, so the truncated series is of no use there and (4) must be evaluated.

## Remark 1: why diffusivity disappears

For small $\mathrm{Sc}$ the concentration follows $\phi\approx1-e^{-A\,\mathrm{Sc}\,\zeta}$. Its thickness in $z$ is $\sqrt{\nu/\omega}/(A\,\mathrm{Sc})=D/(A\sqrt{\nu\omega})$, much greater than the flow length $\sqrt{\nu/\omega}$. A larger $D$ makes diffusion faster but thickens this layer in proportion, and the two effects cancel in the flux.

A species balance shows where the supply goes. Divide (5) by $\mathrm{Sc}$ and integrate $H\phi'$ by parts:

$$-A-\int_0^\infty H'\phi\,d\zeta=-\frac{\phi'(0)}{\mathrm{Sc}}=-\kappa.$$

Since $H'=-2F$,

$$\kappa=A-2\int_0^\infty F\phi\,d\zeta. \tag{6}$$

The first term is the species carried in from far away, and the second is what leaves with the radial outflow. For small $\mathrm{Sc}$ the outflow occurs where $\phi\approx\kappa\,\mathrm{Sc}\,\zeta$ is small. The gas is thrown out almost stripped of the species, and nearly all the supply reaches the disc.

The table follows from numerical integration of (5) outward from the disc. The loss is the last term of (6).

| $\mathrm{Sc}$ | $\kappa$ | loss |
|---:|---:|---:|
| 0.001 | 0.8831 | 0.0014 |
| 0.01 | 0.8705 | 0.0140 |
| 0.1 | 0.7658 | 0.1187 |
| 1 | 0.3962 | 0.4882 |
| 3 | 0.2275 | 0.6569 |

At $\mathrm{Sc}=0.1$ the transfer is already 13% below the limit, relative to the limit. At $\mathrm{Sc}=1$ more than half of the supply is thrown outward. Between $\mathrm{Sc}=1$ and $3$ the mean logarithmic slope is $\ln(0.2275/0.3962)/\ln3\approx-0.5$. At fixed $\nu$ and $\omega$, $k$ there grows roughly as $D^{1/2}$.

## Remark 2: the opposite limit

For large $\mathrm{Sc}$ the concentration layer lies deep inside the flow layer. Near the disc $F\approx a\zeta$ with $a=F'(0)>0$, so $H\approx-a\zeta^2$ and $P\approx-a\zeta^3/3$. The substitution $t=a\,\mathrm{Sc}\,\zeta^3/3$ gives

$$I\approx\Big(\frac{3}{a\,\mathrm{Sc}}\Big)^{1/3}\Gamma\!\left(\tfrac43\right),\qquad \kappa\approx\frac{(a/3)^{1/3}}{\Gamma(4/3)}\,\mathrm{Sc}^{-2/3}.$$

Then $k\propto D^{2/3}$ at fixed $\nu$ and $\omega$. Independence of diffusivity therefore belongs to one end of the range.

## Remark 3: a finite gas depth

Suppose that $c=c_\infty$ is imposed at height $L$, or $\Lambda=L\sqrt{\omega/\nu}$, and that the flow is left unchanged. The upper limit of $I$ becomes $\Lambda$. The bounds on $b$ used above now show that $\kappa$ lies between $e^{-B\,\mathrm{Sc}}$ and $1$ times

$$\frac{A}{1-e^{-A\,\mathrm{Sc}\,\Lambda}}. \tag{7}$$

For small $\mathrm{Sc}$ the gas counts as deep when $A\,\mathrm{Sc}\,\Lambda\gg1$, meaning that $L$ is much greater than the concentration layer. At large $\mathrm{Sc}$ this condition is not enough: $L$ must exceed the layer of Remark 2, whose thickness is of order $\mathrm{Sc}^{-1/3}\sqrt{\nu/\omega}$. Keeping the flow unchanged is itself realistic only when $L$ is several times the flow length $\sqrt{\nu/\omega}$. If instead $D\to\infty$ at fixed $L$, then $I\to\Lambda$ and $k\to D/L$, which is diffusion across a gap. For $\mathrm{Sc}=10^{-4}$, numerical integration gives $\kappa=1.51$ at $\Lambda=10^4$ and $\kappa=100$ at $\Lambda=100$. Both exceed $A$, because diffusion from the inlet plane adds to the convective supply. The ceiling in (1) is a property of deep gas over an infinite disc. On a disc of finite radius $R$, radial diffusion near the edge adds to the supply. Diffusion alone to a disc set in an inert plane gives a mean $k=4D/(\pi R)$, which exceeds $A\sqrt{\nu\omega}$ once the layer thickness $D/(A\sqrt{\nu\omega})$ exceeds $\pi R/4$. The limit therefore also needs $R$ much greater than this layer.

## Remark 4: which gases come near the limit

Consider a trace species in a carrier of number density $n$, with collision diameter $\sigma$ and reduced mass $m_r$. Let the species drift at a small velocity $U$, and take the distribution of relative velocity $\mathbf g$ as a Maxwellian shifted by $U$. This is first-order kinetic theory. Hard spheres scatter isotropically in the centre-of-mass frame, so a collision removes on average the momentum $m_r\mathbf g$. Collisions occur at the rate $n\pi\sigma^2g$, and the friction force is $n\pi\sigma^2m_r\langle g\,g_z\rangle$. To first order in $U$,

$$\langle g\,g_z\rangle=\frac{m_rU}{3k_BT}\langle g^3\rangle_0=\frac43\,U\langle g\rangle_0,\qquad \langle g\rangle_0=\sqrt{\frac{8k_BT}{\pi m_r}},$$

because $\langle g^3\rangle_0=(4k_BT/m_r)\langle g\rangle_0$ for a Maxwellian. Dividing $k_BT$ by the friction force per unit drift velocity gives

$$D=\frac{3}{8n\sigma^2}\sqrt{\frac{k_BT}{2\pi m_r}}. \tag{8}$$

In a dilute gas the number of molecules carrying momentum grows as $n$, while the free path over which each carries it falls as $1/n$. The viscosity $\eta$ of a dilute hard-sphere carrier is therefore independent of $n$, and can depend only on the molecular mass $m_c$, the diameter $\sigma_c$ and $k_BT$. Dimensions then require $\eta\propto\sqrt{m_ck_BT}/\sigma_c^2$. With $\nu=\eta/(nm_c)$,

$$\mathrm{Sc}\propto\Big(\frac{\sigma}{\sigma_c}\Big)^2\sqrt{\frac{m_r}{m_c}}.$$

Density cancels. A light species in a heavy carrier has $m_r\ll m_c$ and a small $\mathrm{Sc}$. A heavy precursor in hydrogen has $m_r\approx m_c$ and a large diameter ratio, so its $\mathrm{Sc}$ is not small.

## Example: GaAs growth from trimethylgallium

The inputs are rough typical values for a rotating-disc reactor: 76 Torr, 1500 rpm ($\omega=157.1$ rad/s), inlet gas at 300 K, a wafer at 950 K, a disc radius of 10 cm and an inlet gap of 7 cm. The carrier is hydrogen with viscosity $9.0\times10^{-6}$ Pa s at 300 K. The trimethylgallium mole fraction is $10^{-4}$ and the collision diameter 0.43 nm. The ideal-gas density and (8), at the inlet temperature, give $\nu=10.99$ cm²/s, $D=3.71$ cm²/s and $\mathrm{Sc}=2.96$.

The limiting coefficient is

$$0.884\sqrt{10.99\times157.1}\ \text{cm/s}=36.7\ \text{cm/s}.$$

Formula (4) gives 9.5 cm/s, a fraction 0.26 of the limit. Using the limit as the rate would overestimate it almost fourfold.

The inlet gas holds $2.446\times10^{14}$ precursor molecules per cm³. With a lattice constant of 0.565 nm and four gallium atoms per cubic cell, each gallium atom adds $0.565^3/4=0.0451$ nm³ of crystal. The ceiling flux is $36.7\times2.446\times10^{14}=8.98\times10^{15}$ cm⁻² s⁻¹, or 89.8 nm⁻² s⁻¹. Multiplication by 0.0451 nm³ gives a ceiling of 4.05 nm/s. The full formula gives 1.05 nm/s, or 3.8 µm/h.

For comparison, take atomic hydrogen in argon at the same pressure, speed and inlet temperature, with a rough collision diameter of 0.30 nm and argon viscosity $2.3\times10^{-5}$ Pa s. Then $\nu=1.42$ cm²/s, $D=10.82$ cm²/s and $\mathrm{Sc}=0.131$. The limit is 13.2 cm/s and the full result 11.0 cm/s, a fraction 0.83. Even this light species stays 17% below the limit. For a very light species among heavy hard spheres the exact diffusivity is 13% above (8), which would reduce the shortfall to about 15%. Its layer thickness $D/(A\sqrt{\nu\omega})$ is 0.82 cm, and the exponential in (7) is $2\times10^{-4}$, so the gap is deep enough. The layer is 8% of the disc radius, so the infinite-disc value describes the central part of the disc and not its edge. Absorption of every atom remains an assumption about the surface.

## The model beside a real reactor

A growth rate of a few µm/h is of the usual order for GaAs epitaxy, but the mole fraction was a free choice and the rate is proportional to it. The assumption of constant properties is broken most plainly, since the gas heats from 300 to 950 K. Taking all properties at the wafer temperature, with viscosity varying as $T^{0.7}$ and $D$ as $T^{3/2}$ from (8), lowers the computed rate from 1.05 to 0.78 nm/s, or by 26%. The figure depends on the exponent of $D$: with $D\propto T^{1.7}$, which keeps $\mathrm{Sc}$ fixed and is closer to real gases, the rate is 0.88 nm/s, a drop of 16%. This compares two constant-property estimates and does not replace a variable-property solution.

Thermal diffusion drives the heavy precursor away from the hot wafer. Adding the flux $-D\alpha c\,d(\ln T)/dz$ with a rough factor $\alpha=1$, and a temperature profile from the same flow at Prandtl number 0.7, multiplies $k$ by about 0.9. Buoyancy is measured by $g(T_w/T_0-1)/(\omega^{3/2}\nu^{1/2})=0.33$, where $g$ is here the acceleration of gravity and $T_w,T_0$ are the wafer and inlet temperatures. The denominator is the scale of axial acceleration in the disc flow. This ratio is not negligible. Over an infinite disc, a gas density that depends on $z$ alone gives a weight that pressure balances, so buoyancy acts through the disc edge and the reactor walls, which the model leaves out.

Trimethylgallium begins to lose methyl groups in the hot gas near the wafer, a reaction the model leaves out. The arsine needed for growth is also left out of the carrier. At fifty times the trimethylgallium it would raise the gas density by about 19%. With viscosity and diffusivity held fixed, this lowers the ceiling by 8% but changes the full rate by less than 1%.

Some further points concern the reactor's size, its gas supply and the surface. The flow length, 0.265 cm, is 2.6% of the disc radius, though the disc edge still disturbs the flow near it. With inlet properties throughout, the inlet must supply about 63 standard litres per minute to match the gas drawn in by the disc. Deposition gives the gas a mass-average velocity towards the disc of about 0.7% of $k$, because the gallium and arsenic deposited are much heavier than hydrogen. With the gas density at the wafer taken at 950 K, surface kinetics would matter as much as transport if the sticking probability were about $3\times10^{-3}$. At much larger values, transport controls the rate within this model.
